# Ballistic Injection Velocity of a Parabolic Two-Dimensional Subband, part 1

(Sections cited here and not found follow in the second part.)

## From the occupied states to the velocity and its two limits

Take an InGaAs quantum well with an electron mass of 0.05 free-electron masses, at 300 K, with $10^{12}$ electrons per cm² at the top of the barrier between source and channel. If these electrons move without scattering and all of them come from the source, their mean velocity towards the drain is $3.78\times10^{7}$ cm/s. A dilute gas in the same band would give $2.41\times10^{7}$ cm/s, while the fastest electrons of a cold gas with the same Fermi level would move at $8.18\times10^{7}$ cm/s. The actual mean lies 57 % above the first number and below half of the second. Both facts follow from one ratio of integrals over the occupied states.

Let $x$ point from source to drain and $y$ across the width of the transistor. The gate and the contacts shape the subband edge along $x$ into a barrier, and the place of interest is its top. If $n$ is the number of electrons per area there and $J$ the net number crossing unit width per unit time, the mean velocity is

$$
v=\frac{J}{n},\qquad \frac{I}{W}=qJ=q\,n\,v ,
$$

where $q>0$ is the elementary charge and $I/W$ the magnitude of the current per width. In the steady state the current is the same at every $x$, so it may be evaluated at the barrier top. That place is chosen because the occupation of the states is simple there.

Near the top the electron energy is taken to be

$$
E=E_0+\frac{\hbar^2k_x^2}{2m_x}+\frac{\hbar^2k_y^2}{2m_y},
$$

with $E_0$ the subband edge at the barrier top. The two masses may differ, but the axes of the energy ellipse are assumed to lie along $x$ and $y$. One valley with two spin states is counted.

Suppose now that no electron scatters between the source and the barrier top, that the device is uniform along $y$, and that the masses do not change along $x$. Then $k_y$ and the total energy are conserved, and so is the energy available for motion along $x$. Follow an electron found at the top with $k_x>0$ backwards in time. Upstream the subband edge lies lower, so its kinetic energy along $x$ was larger there. In classical mechanics it was therefore never turned round, and it must have come from the source. Collisionless motion carries the occupation of a state unchanged along the trajectory. Since the source is a reservoir in equilibrium with Fermi level $\mu_S$ and temperature $T$, the occupation at the top is

$$
f(E)=\frac{1}{1+e^{(E-\mu_S)/k_BT}}\qquad(k_x>0).
$$

The same argument shows that states with $k_x<0$ are filled from the drain. A drain voltage $V$ lowers the drain Fermi level by $qV$. When the voltage is high enough, these states are practically empty. The velocity in that situation is the source-injection velocity $v_{\rm inj}$. How high the voltage must be is worked out in the second half.

Half of the $k$-plane is thus filled by a Fermi function, and the other half is empty. This is far from equilibrium, although the function that describes the filled half is an equilibrium one. The temperature and Fermi level in it belong to the source and not to the electron gas at the barrier as a whole.

The position of the Fermi level is measured by the pure number

$$
\eta=\frac{\mu_S-E_0}{k_BT}.
$$

It is negative for a dilute gas and large and positive for a degenerate one. The integrals that will occur are the Fermi-Dirac integrals, here normalised as

$$
F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{u^{\,j}\,du}{1+e^{u-\eta}} .
$$

With this normalisation every $F_j$ approaches $e^\eta$ for a dilute gas, as will be seen below. Without the factor $1/\Gamma(j+1)$ the prefactors in the results would be different.

Periodic boundary conditions on a large area give one state per spin in each cell of size $(2\pi)^2$ divided by the area. The density at the barrier top is therefore

$$
n=\frac{2}{(2\pi)^2}\int_{k_x>0}f\,dk_x\,dk_y .
$$

The ellipse of constant energy becomes a circle in the variables $s$ and $\theta$ defined by

$$
k_x=\frac{\sqrt{2m_xk_BT}}{\hbar}\,s\cos\theta,\qquad
k_y=\frac{\sqrt{2m_yk_BT}}{\hbar}\,s\sin\theta .
$$

Inserting them gives $E-E_0=k_BT\,s^2(\cos^2\theta+\sin^2\theta)=k_BT\,s^2$, so the exponent in $f$ is $s^2-\eta$. The area element is the product of the two scale factors and the usual polar element:

$$
dk_x\,dk_y=\frac{2\sqrt{m_xm_y}\,k_BT}{\hbar^2}\,s\,ds\,d\theta .
$$

The condition $k_x>0$ means $-\pi/2<\theta<\pi/2$, an angular range of $\pi$. Since $2/(2\pi)^2=1/(2\pi^2)$,

$$
n=\frac{1}{2\pi^2}\,\frac{2\sqrt{m_xm_y}\,k_BT}{\hbar^2}\;\pi\int_0^\infty\frac{s\,ds}{1+e^{s^2-\eta}} .
$$

Put $u=s^2$, so that $s\,ds=du/2$. The remaining integral is $F_0(\eta)/2$, because $\Gamma(1)=1$. Collecting the factors,

$$
n=N_+F_0(\eta),\qquad N_+=\frac{\sqrt{m_xm_y}\,k_BT}{2\pi\hbar^2}.
$$

The scale $N_+$ is the density of states per energy of the half-plane, multiplied by $k_BT$. It is half of the value for the full plane. The integral $F_0$ is elementary. Its integrand can be written as a derivative,

$$
\frac{1}{1+e^{u-\eta}}=\frac{e^{\eta-u}}{1+e^{\eta-u}}=-\frac{d}{du}\ln\!\left(1+e^{\eta-u}\right),
$$

and the logarithm vanishes at $u\to\infty$, so

$$
F_0(\eta)=\ln\!\left(1+e^{\eta}\right).
$$

For the flux each state is weighted with its group velocity along $x$,

$$
v_x=\frac1\hbar\frac{\partial E}{\partial k_x}=\frac{\hbar k_x}{m_x}=\sqrt{\frac{2k_BT}{m_x}}\;s\cos\theta .
$$

The velocity brings one more factor $s$ and a factor $\cos\theta$ into the integral:

$$
J=\frac{1}{2\pi^2}\,\frac{2\sqrt{m_xm_y}\,k_BT}{\hbar^2}\sqrt{\frac{2k_BT}{m_x}}
\int_{-\pi/2}^{\pi/2}\!\cos\theta\,d\theta\int_0^\infty\frac{s^2\,ds}{1+e^{s^2-\eta}} .
$$

The angular integral is 2. In the radial one, $s^2ds=\tfrac12u^{1/2}du$, and $\Gamma(3/2)=\sqrt\pi/2$ gives

$$
\int_0^\infty\frac{s^2\,ds}{1+e^{s^2-\eta}}=\frac12\,\Gamma\!\left(\tfrac32\right)F_{1/2}(\eta)=\frac{\sqrt\pi}{4}F_{1/2}(\eta).
$$

The numerical factors multiply to $\frac{1}{\pi^2}\cdot2\cdot\frac{\sqrt\pi}{4}=\frac{1}{2\pi}\cdot\frac{1}{\sqrt\pi}$. The first of these completes $N_+$, and the second joins the velocity scale:

$$
J=N_+\,v_T\,F_{1/2}(\eta),\qquad v_T=\sqrt{\frac{2k_BT}{\pi m_x}} .
$$

Dividing the flux by the density removes $N_+$ and leaves

$$
\boxed{\,v_{\rm inj}=\sqrt{\frac{2k_BT}{\pi m_x}}\;\frac{F_{1/2}(\eta)}{F_0(\eta)}\,}
$$

At a given $\eta$ the velocity contains the mass along the current but not the mass across it. The transverse mass changes the number of states and so multiplies density and flux by the same factor. It returns when the density is given in place of $\eta$.

The formula was compared with direct integration over the $k$-plane, in units with $\hbar=k_BT=1$ and with the velocity obtained by differencing the energy. For the source-filled half-plane the triples $(\eta,m_x,m_y)$ were $(-3,0.2,0.9)$, $(1,0.9,0.2)$ and $(8,0.3,0.3)$. A fourth case, $(4,0.2,0.9)$, also had its left-moving states filled, with $\eta$ replaced by 1.5. The largest relative difference in density or flux was $6\times10^{-14}$.

The dilute limit is $\eta\to-\infty$. Write $z=e^\eta<1$ and expand the Fermi function as a geometric series,

$$
\frac{1}{1+e^{u-\eta}}=\frac{ze^{-u}}{1+ze^{-u}}=ze^{-u}-z^2e^{-2u}+z^3e^{-3u}-\dots
$$

Since $\int_0^\infty u^je^{-ru}du=\Gamma(j+1)/r^{\,j+1}$, term-by-term integration gives

$$
F_j(\eta)=z-\frac{z^2}{2^{\,j+1}}+\frac{z^3}{3^{\,j+1}}-\dots
$$

The first term is the same for every $j$, so $F_{1/2}/F_0\to1$ and $v_{\rm inj}\to v_T$. This is the thermal limit. For equal masses it can be read as a product. The mean speed of a dilute two-dimensional gas is $\sqrt{\pi k_BT/2m}$, and the mean of $\cos\theta$ over the forward half-circle is $2/\pi$. Their product is $\sqrt{2k_BT/\pi m}$.

The next term shows how the limit is left:

$$
\frac{v_{\rm inj}}{v_T}=\frac{1-z/\sqrt8+\dots}{1-z/2+\dots}
=1+\left(\frac12-\frac1{\sqrt8}\right)e^\eta+O(e^{2\eta}).
$$

The coefficient is 0.1464. Evaluating the full ratio at $\eta=-6$, subtracting 1 and dividing by $e^{-6}$ gives 0.1463. The sign is positive because exclusion reduces the occupation below its Boltzmann value $ze^{-u}$ by the factor $1/(1+ze^{-u})$, which is smallest at low energy. The slow electrons are thinned out most, and the average rises. At $\eta=-4$ the rise is 0.27 %, and at $\eta=0$ it has grown to 10.4 %.

The degenerate limit is $\eta\to+\infty$. In the density,

$$
F_0(\eta)=\ln\!\left[e^\eta(1+e^{-\eta})\right]=\eta+\ln(1+e^{-\eta}),
$$

which differs from $\eta$ by an exponentially small amount. For $F_{1/2}$, integrate by parts, with $f(u)=1/(1+e^{u-\eta})$. The boundary terms vanish, at $u=0$ because of the power of $u$ and at infinity because of $f$:

$$
\int_0^\infty u^{1/2}f\,du=\frac23\int_0^\infty u^{3/2}\left(-\frac{df}{du}\right)du .
$$

The function $-df/du$ is a peak of width of order one about $u=\eta$. With $w=u-\eta$ it equals $1/[4\cosh^2(w/2)]$, which is even in $w$. Around the peak,

$$
u^{3/2}=\eta^{3/2}\left[1+\frac{3w}{2\eta}+\frac{3w^2}{8\eta^2}+\dots\right].
$$

The lower limit $w=-\eta$ may be replaced by $-\infty$ at an exponentially small cost. The area under the peak is 1 and the odd powers integrate to zero. The second moment follows from another integration by parts and the geometric series:

$$
2\int_0^\infty w^2\left(-\frac{df}{dw}\right)dw=4\int_0^\infty\frac{w\,dw}{e^w+1}
=4\left(1-\frac1{2^2}+\frac1{3^2}-\dots\right)=\frac{\pi^2}{3}.
$$

In the last step, the alternating sum is $\sum r^{-2}=\pi^2/6$ minus twice its even terms. The even terms make up a quarter of the sum, so $\pi^2/12$ remains. Dividing by $\Gamma(3/2)$ then gives

$$
F_{1/2}(\eta)=\frac{4\eta^{3/2}}{3\sqrt\pi}\left[1+\frac{\pi^2}{8\eta^2}+O(\eta^{-4})\right].
$$

With $F_0\to\eta$ the velocity becomes

$$
v_{\rm inj}\to\sqrt{\frac{2k_BT}{\pi m_x}}\,\frac{4\sqrt\eta}{3\sqrt\pi}
=\frac{4}{3\pi}\sqrt{\frac{2\eta k_BT}{m_x}}=\frac{4}{3\pi}\,v_F,
\qquad v_F=\sqrt{\frac{2(\mu_S-E_0)}{m_x}} .
$$

Temperature has dropped out, as it must for a cold gas. The correction factor at finite temperature is $1+\pi^2/8\eta^2$. The ratio of $v_{\rm inj}$ to $4v_F/3\pi$, computed from the full integrals, is 1.0031 at $\eta=20$, 1.0125 at $\eta=10$ and 1.050 at $\eta=5$. At $\eta=2$ it is 1.248, while the correction factor would give 1.308, so the approximation is no longer accurate there. The main cause is the term $\ln(1+e^{-\eta})$, which makes $F_0$ 6 % larger than $\eta$; for $F_{1/2}$ alone the true factor is 1.327.

The number $4/3\pi=0.4244$ is geometric. For equal masses the cold electrons fill a half-disc of radius $k_F$, and the mean of $k_x$ over it is

$$
\frac{\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta\int_0^{k_F}k^2\,dk}{\pi k_F^2/2}
=\frac{2k_F^3/3}{\pi k_F^2/2}=\frac{4}{3\pi}k_F .
$$

A sum over the points of a square lattice inside a half-disc with a radius of 1000 lattice spacings gives 0.42442. Two averages enter. The mean speed in the disc is $\tfrac23v_F$, because slower electrons are present too, and directing the motion over the forward half-circle costs the factor $2/\pi$. In the opening example the finite temperature raises the ratio of mean velocity to Fermi velocity from 0.42 to 0.46, which is still below one half.

The injection velocity at a given Fermi level is now known as a ratio of two Fermi-Dirac integrals, together with its dilute and degenerate limits. It remains to treat fixed density and finite drain voltage, to work through the InGaAs example, and to estimate the effects of nonparabolicity, tunnelling and reflection at the barrier, and backscattering.
